**Scaled-energy dynamics and level spacings of hydrogen in a magnetic field**

For $H=p^2/2-1/r+\gamma L_z/2+\gamma^2\rho^2/8$ (Hartree units, $\gamma=B/B_0$, fixed nucleus, no spin) the classical motion depends only on $\varepsilon=E\gamma^{-2/3}$ and $\tilde L=L_z\gamma^{1/3}$, and at fixed $\varepsilon$, $m=0$ and one $z$-parity the quantised values of $w=\gamma^{-1/3}$ are unfolded with the classical count $aw^2\pm bw$. The program asserts that orbits at 6 T and 60 T coincide after scaling, that the regularised $\mu,\nu$ orbit matches the Cartesian one, that equatorial periods at equal $\varepsilon$ differ with $\tilde L$, and that the fraction of sampled orbits found chaotic by the regularised time $\tau=300$ is below 0.15 at $\varepsilon=-0.5$ and above 0.9 at $-0.1$. It also asserts the $\cos^2\theta$ angular elements, the orthonormality of the Sturmians, the field-free spectrum, the mean staircase, one level recomputed at fixed field in an oscillator basis, and the Poisson mean ratio and the Wigner and $M$-ladder laws against sampling. Here $\langle r\rangle$ is the mean of min/max of adjacent spacings, $D$ a Kolmogorov distance and $M$ the estimated number of overlapping $n$-manifolds, with bounds asserted on these statistics at the two end points and for mixed parities. The output shows $\langle r\rangle$ rising from 0.398 to 0.543, $D_{\rm Poisson}$ from 0.067 to 0.251, and $D_{\rm Wigner}$ falling from 0.169 to 0.036. At $\varepsilon=-0.5$ the fraction of spacings below 1/4 is 0.165, short of the Poisson 0.221, and it is 0.124 in a window with fewer overlapping manifolds.

## Verification by program

```python
# Hydrogen in a field B along z, Hartree units, g = B/B0:
#   H = p^2/2 - 1/r + g Lz/2 + g^2 rho^2/8.
# Claim A: with r = g^(-2/3) r~, t = t~/g the classical motion depends only on
#   eps = E g^(-2/3) and L~ = Lz g^(1/3)  (only on eps when Lz = 0).
# Claim B: for m = 0, one z-parity, fixed eps, the values w = g^(-1/3) solving
#   (1/r + eps - rho^2/8) psi = w^-2 (p^2/2) psi, unfolded with N = a w^2 +- b w,
#   have near-Wigner (GOE) spacings at eps = -0.1; at eps = -0.5 they should come close to Poisson
#   as the number M = w (1/sqrt(2|eps|) - 4b) of overlapping n-manifolds grows.
#   M equal ladders with random phases: cumulative F(s) = 1 - (1 - s/M)^(M-1).
# mu, nu: rho = mu nu, z = (mu^2-nu^2)/2, dt~ = (mu^2+nu^2) dtau, h = p^2/2 + U = 2.
# r-ratio = min/max of adjacent spacings; D = Kolmogorov distance.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import roots_laguerre, gammaln, eval_legendre
from scipy.linalg import eigvalsh, cholesky, solve_triangular

rng = np.random.default_rng(1)
B0 = sc.physical_constants['atomic unit of mag. flux density'][0]
CM = sc.physical_constants['hartree-inverse meter relationship'][0] / 100
AUT = sc.physical_constants['atomic unit of time'][0]
ode = dict(method='DOP853', rtol=1e-12, atol=1e-14)

# ---------- worked example at 6 T ----------
g6 = 6.0 / B0
w6 = g6 ** (-1 / 3)
print(f"B0 = {B0:.6e} T; B = 6 T: gamma = {g6:.5e}, w = {w6:.4f}")
print(f"6 T: length scale = {w6**2:.2f} bohr, time scale = {1/g6:.1f} a.u. = {AUT/g6*1e12:.4f} ps")
for e in (-0.5, -0.1):
    print(f"6 T, eps = {e}: E = {e/w6**2:.5e} hartree = {e/w6**2*CM:.2f} cm^-1, n_eff = {w6/np.sqrt(-2*e):.2f}")

# ---------- classical scaling ----------
def lab(g):
    def rhs(t, y):
        r3 = (y[0]**2 + y[1]**2 + y[2]**2) ** 1.5
        return [y[3], y[4], y[5], -y[0]/r3 - g*y[4], -y[1]/r3 + g*y[3], -y[2]/r3]
    return rhs

def pot(m, n, e): return -e*(m*m + n*n) + m*m*n*n*(m*m + n*n)/8
def grad(m, n, e): return -2*e*m + m*n*n*(2*m*m + n*n)/4, -2*e*n + n*m*m*(2*n*n + m*m)/4
def hess(m, n, e):
    m2, n2 = m*m, n*n
    c = 1.5*m2*n2 - 2*e
    return c + n2*n2/4, m*n*(m2 + n2), c + m2*m2/4

eps, tend, rho0, z0 = -0.1, 6.0, 0.8, 0.6
for Ls in (0.3, 0.0):
    vphi = Ls/rho0 + rho0/2
    p = np.sqrt(2*(eps + 1/np.hypot(rho0, z0)) - vphi**2)
    pr, pz = p*np.cos(1.0), p*np.sin(1.0)
    ends = []
    for B in (6.0, 60.0):
        g = B/B0
        w = g ** (-1/3)
        y0 = [rho0*w*w, 0, z0*w*w, pr/w, vphi/w, pz/w]
        y = solve_ivp(lab(g), [0, tend/g], y0, **ode).y[:, -1]
        assert abs((y[3:] @ y[3:]/2 - 1/np.linalg.norm(y[:3]))*w*w - eps) < 1e-7
        assert abs((y[0]*y[4] - y[1]*y[3] - g*(y[0]**2 + y[1]**2)/2)/w - Ls) < 1e-7
        ends.append(np.r_[y[:3]/w**2, y[3:]*w])
    dev = np.abs(ends[0] - ends[1]).max()
    assert dev < 1e-6
    print(f"eps = {eps}, L~ = {Ls}, t~ = {tend}: scaled (x,y,z) = {np.round(ends[0][:3], 5)}, 6 T vs 60 T dev = {dev:.1e}")
r0 = np.hypot(rho0, z0)
m0, n0 = np.sqrt(r0 + z0), np.sqrt(r0 - z0)
def reg(tau, y):
    gm, gn = grad(y[0], y[1], eps)
    return [y[2], y[3], -gm, -gn, y[0]**2 + y[1]**2]
def stop(tau, y): return y[4] - tend
stop.terminal = True
yr = solve_ivp(reg, [0, 100], [m0, n0, n0*pr + m0*pz, m0*pr - n0*pz, 0], events=stop, **ode).y_events[0][0]
assert abs((yr[2]**2 + yr[3]**2)/2 + pot(yr[0], yr[1], eps) - 2) < 1e-8
assert abs(abs(yr[0]*yr[1]) - np.hypot(*ends[0][:2])) < 1e-6
assert abs((yr[0]**2 - yr[1]**2)/2 - ends[0][2]) < 1e-6
print(f"start (rho,z) = ({rho0},{z0}); regularised end for L~ = 0: rho = {abs(yr[0]*yr[1]):.5f}, z = {(yr[0]**2-yr[1]**2)/2:.5f} (scaled)")

# equatorial orbits, equal eps and Lz = 1, different fields
periods = []
for g in (1e-3, 0.125):
    e, w = -0.3, g ** (-1/3)
    Ls = 1/w
    P = np.array([-0.25, 0, 2*(e - Ls/2), 2, -Ls**2])
    rt = np.roots(P)
    lo, hi = np.sort(rt.real[(abs(rt.imag) < 1e-10) & (rt.real > 0)])
    Q = np.polydiv(P, [-1, lo + hi, -lo*hi])[0]
    rr = lambda u: (lo + hi)/2 + (hi - lo)/2*np.cos(u)
    Tq = 2*quad(lambda u: rr(u)/np.sqrt(np.polyval(Q, rr(u))), 0, np.pi, epsabs=1e-12)[0]
    def peri(t, y): return y[0]*y[3] + y[1]*y[4]
    peri.terminal, peri.direction = True, 1
    R = hi*w*w
    To = 2*g*solve_ivp(lab(g), [0, 50/g], [R, 0, 0, 0, 1/R + g*R/2, 0], events=peri, **ode).t_events[0][0]
    assert abs(To - Tq) < 1e-7
    periods.append(Tq)
    print(f"eps = {e}, Lz = 1, gamma = {g}: L~ = {Ls:.2f}, scaled radial period = {Tq:.5f}")
assert abs(periods[0] - periods[1]) > 0.05

# ---------- chaotic fraction from tangent growth ----------
d = 1e-5
fd = (np.array(grad(1.1 + d, 0.7, eps)) - np.array(grad(1.1 - d, 0.7, eps)))/(2*d)
fd2 = (grad(1.1, 0.7 + d, eps)[1] - grad(1.1, 0.7 - d, eps)[1])/(2*d)
assert np.allclose(hess(1.1, 0.7, eps), [fd[0], fd[1], fd2], atol=1e-8)
EPS, ntr = [-0.5, -0.4, -0.3, -0.2, -0.1], 150
pts = []
for e in EPS:
    c = rng.uniform(-1, 1, (6000, 2))*np.sqrt(-2/e)
    pts.append(c[pot(c[:, 0], c[:, 1], e) < 2][:ntr])
pts = np.vstack(pts)
ev = np.repeat(EPS, ntr)
m, n = pts[:, 0].copy(), pts[:, 1].copy()
pa, ang = np.sqrt(2*(2 - pot(m, n, ev))), rng.uniform(0, 2*np.pi, ev.size)
pm, pn = pa*np.cos(ang), pa*np.sin(ang)
tv = rng.normal(size=(4, ev.size))
tv /= np.linalg.norm(tv, axis=0)
growth, dt, nstep = np.zeros(ev.size), 0.02, 15000
for step in range(nstep + 1):          # leapfrog, momenta offset by half a step
    kick = dt/2 if step in (0, nstep) else dt
    gm, gn = grad(m, n, ev)
    h1, h2, h3 = hess(m, n, ev)
    pm -= kick*gm; pn -= kick*gn
    tv[2] -= kick*(h1*tv[0] + h2*tv[1]); tv[3] -= kick*(h2*tv[0] + h3*tv[1])
    if step < nstep:
        m += dt*pm; n += dt*pn
        tv[:2] += dt*tv[2:]
    if step % 250 == 0:
        nr = np.linalg.norm(tv, axis=0)
        growth += np.log(nr); tv /= nr
assert np.abs((pm**2 + pn**2)/2 + pot(m, n, ev) - 2).max() < 0.05
growth = growth.reshape(len(EPS), ntr)
chaos = dict(zip(EPS, (growth > 15).mean(axis=1)))
for e, gr in zip(EPS, growth):
    print(f"eps = {e}: chaotic fraction = {chaos[e]:.3f} of {ntr}, median ln growth = {np.median(gr):.1f} at tau = {dt*nstep:.0f}")
assert chaos[-0.5] < 0.15 and chaos[-0.1] > 0.9

# ---------- quantum spectra at fixed eps ----------
def cos2_same(l): return (2*l*l + 2*l - 1)/((2*l - 1)*(2*l + 3))
def cos2_up(l): return (l + 1)*(l + 2)/((2*l + 3)*np.sqrt((2*l + 1)*(2*l + 5)))
xc, wc = np.polynomial.legendre.leggauss(40)
Pl = lambda l: np.sqrt(l + 0.5)*eval_legendre(l, xc)
for l in (0, 1, 6, 21):
    assert abs(np.sum(wc*xc**2*Pl(l)**2) - cos2_same(l)) < 1e-12
    assert abs(np.sum(wc*xc**2*Pl(l)*Pl(l + 2)) - cos2_up(l)) < 1e-12

def sturmians(l, nmax, x, wt):
    a, G = 2*l + 1, np.zeros((nmax - l, x.size))
    G[0] = np.exp(0.5*np.log(wt) + (l + 1)*np.log(x) - 0.5*gammaln(a + 1))
    for k in range(nmax - l - 1):
        prev = np.sqrt(k*(k + a))*G[k - 1] if k else 0.0
        G[k + 1] = ((2*k + a + 1 - x)*G[k] - prev)/np.sqrt((k + 1)*(k + 1 + a))
    return G
xq, wq = roots_laguerre(88)
for l in (0, 41, 80):
    G = sturmians(l, 84, xq, wq)
    assert np.abs((G/xq) @ G.T - np.eye(84 - l)).max() < 1e-9

def spectrum(e, parity, nmax, alpha, dia=1.0, drop=6):
    x, wt = roots_laguerre(nmax + 4)
    r, ls, Hs, ns = x/(2*alpha), list(range(parity, nmax, 2)), [], []
    for l in ls:
        G, nn = sturmians(l, nmax, x, wt), np.arange(l + 1, nmax + 1)
        K = np.diag(alpha*nn) - alpha/4*(G @ G.T)
        Hs.append(solve_triangular(cholesky(K, lower=True), G, lower=True)/np.sqrt(2*alpha))
        ns.append(nn)
    off = np.r_[0, np.cumsum([len(q) for q in ns])]
    C = np.zeros((off[-1], off[-1]))
    for i, l in enumerate(ls):
        s = slice(off[i], off[i + 1])
        C[s, s] = (Hs[i]*(1/r + e - dia*(1 - cos2_same(l))*r*r/8)) @ Hs[i].T
        if i + 1 < len(ls):
            t = slice(off[i + 1], off[i + 2])
            C[s, t] = (Hs[i]*(dia*cos2_up(l)*r*r/8)) @ Hs[i + 1].T
            C[t, s] = C[s, t].T
    keep = np.flatnonzero(np.concatenate(ns) <= nmax - drop)
    out = []
    for M in (C[np.ix_(keep, keep)], C):
        lam = eigvalsh(M, overwrite_a=True, check_finite=False)
        out.append(lam[lam > 0][::-1] ** -0.5)
    return out[1], out[0], off[-1]

for par in (0, 1):
    exact = [q for q in range(1, 7) for l in range(par, q, 2)]
    assert np.abs(spectrum(-0.5, par, 30, 4.0, dia=0.0)[0][:len(exact)] - exact).max() < 1e-8

def weyl(e):
    def radial(th):
        c = np.sin(2*th)**2/32
        R = brentq(lambda q: -e*q + c*q**3 - 2, 0, -2.001/e)
        return R + e*R*R/4 - c*R**4/8
    smax = np.sqrt(brentq(lambda q: -e*q + q**3/32 - 2, 0, -2/e))
    b = quad(lambda s: np.sqrt(max(4 + 2*e*s*s - s**6/16, 0)), 0, smax)[0]
    return 2*quad(radial, 0, np.pi/4, limit=200)[0]/(4*np.pi), b/(4*np.pi)

def ratios(x):
    s = np.diff(x)
    return np.minimum(s[1:], s[:-1])/np.maximum(s[1:], s[:-1])
def kolmogorov(s, cdf):
    F, k = cdf(np.sort(s)), np.arange(s.size)
    return max(((k + 1)/s.size - F).max(), (F - k/s.size).max())
poisson = lambda s: 1 - np.exp(-s)
wigner = lambda s: 1 - np.exp(-np.pi*s*s/4)
def ladder(s, M):                      # averaged over the array M
    s, M = np.atleast_1d(s)[:, None], np.atleast_1d(M)[None, :]
    return 1 - (np.clip(1 - s/M, 0, None) ** (M - 1)).mean(axis=1)

# reference ensembles by sampling
r_poi = 2*np.log(2) - 1
assert abs(ratios(np.sort(rng.uniform(size=200000))).mean() - r_poi) < 0.003
A2 = rng.normal(size=(40000, 2, 2))
s2 = np.diff(np.linalg.eigvalsh(A2 + A2.transpose(0, 2, 1)), axis=1)[:, 0]
assert kolmogorov(s2/s2.mean(), wigner) < 0.01
goe = []
for i in range(24):
    A = rng.normal(size=(300, 300))
    goe.append(np.linalg.eigvalsh(A + A.T))
r_goe = np.mean([ratios(q[75:225]).mean() for q in goe])
r_two = np.mean([ratios(np.sort(np.r_[goe[i], goe[i + 12]])[150:450]).mean() for i in range(12)])
assert abs(r_goe - (4 - 2*np.sqrt(3))) < 0.025
print(f"<r>: Poisson {r_poi:.4f}, 3x3 GOE {4-2*np.sqrt(3):.4f}, sampled GOE {r_goe:.3f}, two GOE mixed {r_two:.3f}")
print(f"fraction s < 1/4: Poisson {poisson(0.25):.4f}, Wigner {wigner(0.25):.4f}")
for M in (2, 3, 6):
    ph = np.sort(rng.uniform(size=(40000, M)), axis=1)*M
    sl = np.diff(np.c_[ph, ph[:, :1] + M], axis=1)
    nx = np.roll(sl, -1, axis=1)
    rl = (np.minimum(sl, nx)/np.maximum(sl, nx)).mean()
    assert kolmogorov(sl.ravel(), lambda s: ladder(s, float(M))) < 0.01 and abs(rl - r_poi) < 0.006
    print(f"{M} equal ladders: s<1/4 formula {ladder(0.25, float(M))[0]:.4f}, sampled {(sl < 0.25).mean():.4f}, <r> = {rl:.3f}")

setup = {-0.5: (80, 0.72, (0, 1)), -0.4: (66, 0.72, (0,)), -0.3: (68, 0.70, (0,)),
         -0.2: (72, 0.68, (0,)), -0.1: (84, 0.66, (0, 1))}
skip, levels, stat = 60, {}, {}
for e in EPS:
    nmax, f, pars = setup[e]
    a, b = weyl(e)
    slope, alpha = 1/np.sqrt(-2*e) - 4*b, f*nmax*2*abs(e)
    print(f"eps = {e}: a = {a:.5f}, b = {b:.5f}, M/w = {slope:.4f}, nmax = {nmax}, alpha = {alpha:.2f} (scaled)")
    sp, ra = [], []
    for par in pars:
        big, small, dim = spectrum(e, par, nmax, alpha)
        k = small.size
        shift = (small - big[:k])*2*a*big[:k]
        ncv = int(np.argmax(np.r_[shift > 0.05, True]))
        first = max(skip, int(np.searchsorted(big, 5/slope)))
        assert ncv > first + 150 and shift[:ncv].min() > -1e-6
        levels[e, par] = big[:ncv]
        wv = big[first:ncv]
        x = a*wv**2 + (1 - 2*par)*b*wv
        offset = (np.arange(first, ncv) + 0.5 - x).mean()
        assert abs(offset) < 1.5 and abs(np.diff(x).mean() - 1) < 0.025
        sp.append(np.diff(x)); ra.append(ratios(x))
        print(f"  {'even' if par == 0 else 'odd'}: basis {dim}, levels {first+1}-{ncv}, w {wv[0]:.2f}-{wv[-1]:.2f}, "
              f"B {B0/wv[0]**3:.2f}-{B0/wv[-1]**3:.2f} T, <s> {np.diff(x).mean():.4f}, offset {offset:.2f}")
    sp, ra = np.concatenate(sp), np.concatenate(ra)
    fr = (sp < 0.25).mean()
    stat[e] = (ra.mean(), fr, kolmogorov(sp, poisson), kolmogorov(sp, wigner))
    print(f"  {sp.size} spacings: <r> = {ra.mean():.3f} +- {ra.std()/np.sqrt(ra.size):.3f}, s<1/4: {fr:.3f} +- "
          f"{np.sqrt(fr*(1-fr)/sp.size):.3f}, D_Poisson = {stat[e][2]:.3f}, D_Wigner = {stat[e][3]:.3f}")

# eps = -0.5: few against many overlapping manifolds
a, b = weyl(-0.5)
slope, win = 1 - 4*b, {}
for name, Mlo, Mhi in (("low", 1.5, 3.5), ("high", 5.0, 99.0)):
    sp, ra, Ms = [], [], []
    for par in (0, 1):
        wv = levels[-0.5, par]
        wv = wv[(slope*wv > Mlo) & (slope*wv < Mhi)]
        x = a*wv**2 + (1 - 2*par)*b*wv
        sp.append(np.diff(x)); ra.append(ratios(x)); Ms.append(slope*wv[1:])
    sp, ra, Ms = np.concatenate(sp), np.concatenate(ra), np.concatenate(Ms)
    win[name] = ((sp < 0.25).mean(), kolmogorov(sp, poisson), kolmogorov(sp, lambda s: ladder(s, Ms)))
    print(f"eps = -0.5 {name}: M {Ms.min():.2f}-{Ms.max():.2f}, {sp.size} spacings, <r> {ra.mean():.3f}, s<1/4 {win[name][0]:.3f} "
          f"(ladders {ladder(0.25, Ms)[0]:.3f}), D_Poisson {win[name][1]:.3f}, D_ladder {win[name][2]:.3f}")

assert abs(stat[-0.5][0] - r_poi) < 0.045 and stat[-0.5][2] < 0.09 < stat[-0.5][3]
assert abs(stat[-0.1][0] - r_goe) < 0.045 and stat[-0.1][3] < 0.08 < stat[-0.1][2]
assert stat[-0.5][1] > 0.15
assert stat[-0.1][1] < 0.10
assert stat[-0.2][0] - stat[-0.4][0] > 0.03
assert win["high"][0] > win["low"][0]
assert win["low"][2] < win["low"][1]

we, wo = levels[-0.1, 0], levels[-0.1, 1]
mix = np.sort(np.r_[we, wo])
mix = mix[(mix > max(we[skip], wo[skip])) & (mix < min(we[-1], wo[-1]))]
r_mix = ratios(mix**2).mean()
print(f"eps = -0.1, parities mixed: {mix.size} levels, <r> = {r_mix:.3f}")
assert abs(r_mix - r_two) < 0.045 and r_mix < stat[-0.1][0] - 0.05

# one level recomputed at fixed field in an oscillator basis in mu, nu
w, kmax = we[10], 44
g, om, kk = w ** -3, 0.8/w, np.arange(kmax + 3)
X = (np.diag(2*kk + 1.0) - np.diag(kk[1:]*1.0, 1) - np.diag(kk[1:]*1.0, -1))/om   # mu^2
T1, X2, Id = np.diag(om*(2*kk + 1.0)) - om*om*X/2, X @ X, np.eye(kk.size)
i, j = np.array([(u, v) for u in range(kmax + 1) for v in range(kmax + 1 - u)]).T
prod = lambda P1, P2: P1[np.ix_(i, i)]*P2[np.ix_(j, j)]
Hm = prod(T1, Id) + prod(Id, T1) + g*g/8*(prod(X2, X) + prod(X, X2)) - 2*np.eye(i.size)
En = eigvalsh(Hm, prod(X, Id) + prod(Id, X))
Ehit = En[np.argmin(abs(En + 0.1/w**2))]
print(f"11th even level at eps = -0.1: w = {w:.7f}, B = {g*B0:.2f} T, eps/w^2 = {-0.1/w**2:.8e} hartree")
print(f"fixed-field energy at that B: E = {Ehit:.8e} hartree, E w^2 = {Ehit*w*w:.7f}")
assert abs(Ehit*w*w + 0.1) < 1e-6
print("checks complete")
```

Output:

```
B0 = 2.350518e+05 T; B = 6 T: gamma = 2.55263e-05, w = 33.9628
6 T: length scale = 1153.47 bohr, time scale = 39175.3 a.u. = 0.9476 ps
6 T, eps = -0.5: E = -4.33473e-04 hartree = -95.14 cm^-1, n_eff = 33.96
6 T, eps = -0.1: E = -8.66946e-05 hartree = -19.03 cm^-1, n_eff = 75.94
eps = -0.1, L~ = 0.3, t~ = 6.0: scaled (x,y,z) = [1.0325  0.15969 1.04732], 6 T vs 60 T dev = 4.8e-13
eps = -0.1, L~ = 0.0, t~ = 6.0: scaled (x,y,z) = [ 1.09276 -0.15577  3.20935], 6 T vs 60 T dev = 1.8e-13
start (rho,z) = (0.8,0.6); regularised end for L~ = 0: rho = 1.10381, z = 3.20935 (scaled)
eps = -0.3, Lz = 1, gamma = 0.001: L~ = 0.10, scaled radial period = 3.37836
eps = -0.3, Lz = 1, gamma = 0.125: L~ = 0.50, scaled radial period = 2.99059
eps = -0.5: chaotic fraction = 0.067 of 150, median ln growth = 4.4 at tau = 300
eps = -0.4: chaotic fraction = 0.420 of 150, median ln growth = 8.1 at tau = 300
eps = -0.3: chaotic fraction = 0.807 of 150, median ln growth = 55.1 at tau = 300
eps = -0.2: chaotic fraction = 0.880 of 150, median ln growth = 103.3 at tau = 300
eps = -0.1: chaotic fraction = 1.000 of 150, median ln growth = 151.6 at tau = 300
<r>: Poisson 0.3863, 3x3 GOE 0.5359, sampled GOE 0.524, two GOE mixed 0.435
fraction s < 1/4: Poisson 0.2212, Wigner 0.0479
2 equal ladders: s<1/4 formula 0.1250, sampled 0.1264, <r> = 0.384
3 equal ladders: s<1/4 formula 0.1597, sampled 0.1604, <r> = 0.386
6 equal ladders: s<1/4 formula 0.1917, sampled 0.1920, <r> = 0.386
eps = -0.5: a = 0.21900, b = 0.21806, M/w = 0.1277, nmax = 80, alpha = 57.60 (scaled)
  even: basis 1640, levels 345-914, w 39.17-64.10, B 3.91-0.89 T, <s> 1.0004, offset -0.08
  odd: basis 1600, levels 328-889, w 39.22-64.22, B 3.89-0.89 T, <s> 0.9995, offset -0.07
  1130 spacings: <r> = 0.398 +- 0.008, s<1/4: 0.165 +- 0.011, D_Poisson = 0.067, D_Wigner = 0.169
eps = -0.4: a = 0.25667, b = 0.23043, M/w = 0.1963, nmax = 66, alpha = 38.02 (scaled)
  even: basis 1122, levels 173-577, w 25.48-46.91, B 14.21-2.28 T, <s> 0.9979, offset -0.08
  404 spacings: <r> = 0.414 +- 0.014, s<1/4: 0.168 +- 0.019, D_Poisson = 0.082, D_Wigner = 0.155
eps = -0.3: a = 0.30736, b = 0.24384, M/w = 0.3156, nmax = 68, alpha = 28.56 (scaled)
  even: basis 1190, levels 82-532, w 15.93-41.24, B 58.12-3.35 T, <s> 1.0018, offset -0.12
  450 spacings: <r> = 0.501 +- 0.013, s<1/4: 0.098 +- 0.014, D_Poisson = 0.135, D_Wigner = 0.117
eps = -0.2: a = 0.37936, b = 0.25826, M/w = 0.5481, nmax = 72, alpha = 19.58 (scaled)
  even: basis 1332, levels 61-466, w 12.28-34.68, B 126.90-5.63 T, <s> 0.9997, offset -0.19
  405 spacings: <r> = 0.527 +- 0.013, s<1/4: 0.079 +- 0.013, D_Poisson = 0.195, D_Wigner = 0.044
eps = -0.1: a = 0.49373, b = 0.27364, M/w = 1.1415, nmax = 84, alpha = 11.09 (scaled)
  even: basis 1806, levels 61-308, w 10.80-24.69, B 186.37-15.61 T, <s> 1.0007, offset -0.47
  odd: basis 1764, levels 61-265, w 11.38-23.44, B 159.61-18.26 T, <s> 1.0000, offset -0.48
  451 spacings: <r> = 0.543 +- 0.012, s<1/4: 0.033 +- 0.008, D_Poisson = 0.251, D_Wigner = 0.036
eps = -0.5 low: M 1.55-3.49, 266 spacings, <r> 0.403, s<1/4 0.124 (ladders 0.146), D_Poisson 0.146, D_ladder 0.049
eps = -0.5 high: M 5.01-8.20, 1130 spacings, <r> 0.398, s<1/4 0.165 (ladders 0.194), D_Poisson 0.067, D_ladder 0.036
eps = -0.1, parities mixed: 414 levels, <r> = 0.422
11th even level at eps = -0.1: w = 4.3579811, B = 2839.93 T, eps/w^2 = -5.26537503e-03 hartree
fixed-field energy at that B: E = -5.26537503e-03 hartree, E w^2 = -0.1000000
checks complete
```
